# Rate window of a two-point boxcar for a high-k gate stack: a program that tests the result

```python
# Result under test: the boxcar signal exp(-t1/tau) - exp(-t2/tau) of one
# exponential trap transient is largest at tau = (t2 - t1)/ln(t2/t1),
# which is about 3.9 ms for t1 = 1 ms and t2 = 10 ms.
# tau: emission time; e = 1/tau: emission rate; r = t2/t1; x = t1/tau.
# Example: acceptor trap in n-type Si under an HfO2/SiO2 gate stack held in
# deep depletion. SI units inside, engineering units in the printed output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps0 = const.epsilon_0
t1, t2 = 1e-3, 10e-3
r = t2 / t1


def boxcar(tau, ta=t1, tb=t2):
    return np.exp(-ta / tau) - np.exp(-tb / tau)


def peak_time(ta, tb):
    return (tb - ta) / np.log(tb / ta)


def argmax(func, low, high, tol=1e-9):
    found = minimize_scalar(lambda z: -func(z), bounds=(low, high),
                            method="bounded", options={"xatol": tol})
    return found.x


tau_star = peak_time(t1, t2)
x_star = t1 / tau_star
height = np.exp(-x_star) * (1 - 1 / r)
curvature = r * x_star**2


# Peak from the rate equation, integrated without using its solution
def signal_from_rate_equation(tau_ms):
    def rhs(t, n):
        return -n / tau_ms
    opts = dict(method="DOP853", rtol=1e-11, atol=1e-13)
    n_a = solve_ivp(rhs, (0, 1), [1.0], **opts).y[0, -1]
    n_b = solve_ivp(rhs, (1, 10), [n_a], **opts).y[0, -1]
    return n_a - n_b


tau_ode = 1e-3 * argmax(signal_from_rate_equation, 1, 15, 1e-6)
assert abs(tau_ode / tau_star - 1) < 2e-4
assert abs(signal_from_rate_equation(1e3 * tau_star) - height) < 1e-8
for ta, tb in [(1, 2), (1, 5), (2, 50), (3, 4)]:
    log_tau = argmax(lambda z: boxcar(np.exp(z), ta, tb),
                     np.log(ta / 3), np.log(3 * tb))
    assert abs(np.exp(log_tau) / peak_time(ta, tb) - 1) < 1e-5
slopes = np.diff(boxcar(np.geomspace(2e-4, 1.0, 4000)))
assert np.count_nonzero(np.diff(np.sign(slopes))) == 1

# Curvature and the peak shift caused by an amplitude that follows e**g
step = 1e-3
second = (boxcar(tau_star * np.exp(step)) + boxcar(tau_star * np.exp(-step))
          - 2 * boxcar(tau_star)) / step**2
assert abs(second / boxcar(tau_star) + curvature) < 1e-4
g_test = 0.01
log_x = argmax(lambda u: np.exp(g_test * u) * boxcar(t1 * np.exp(-u)), -3, 0)
shift_test = log_x - np.log(x_star)
assert abs(shift_test / (g_test / curvature) - 1) < 0.05

# Silicon and trap parameters (rough typical values)
m_long, m_trans = 0.92 * m0, 0.19 * m0
m_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
m_speed = 3 / (1 / m_long + 2 / m_trans)
E_a, sigma = 0.45 * q, 1e-15 * 1e-4
N_d, N_t = 1e16 * 1e6, 1e14 * 1e6
D_it = 1e11 * 1e4 / q
eps_si = 11.7 * eps0
t_hfo2, t_sio2, k_hfo2, k_sio2 = 6e-9, 0.5e-9, 20.0, 3.9
V_hold, V_fill = 2.0, 0.5


def band_density(T, mass=m_dos):
    return 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def rms_speed(T, mass=m_speed):
    return np.sqrt(3 * kB * T / mass)


def emission(T, mass_dos=m_dos, mass_v=m_speed):
    return (sigma * rms_speed(T, mass_v) * band_density(T, mass_dos)
            * np.exp(-E_a / (kB * T)))


# Emission from detailed balance, with k-space sums over the six valleys
T_test = 250.0
n_band, v_squared = 12.0, 0.0
for mass in (m_long, m_trans, m_trans):
    k_max = 9 * np.sqrt(2 * mass * kB * T_test) / hbar
    k = np.linspace(-k_max, k_max, 4001)
    weight = np.exp(-(hbar * k)**2 / (2 * mass * kB * T_test))
    n_band *= np.sum(weight) * (k[1] - k[0]) / (2 * np.pi)
    v_squared += np.sum(weight * (hbar * k / mass)**2) / np.sum(weight)
for fermi_depth in (0.25 * q, 0.40 * q):
    electrons = n_band * np.exp(-fermi_depth / (kB * T_test))
    filled = 1 / (1 + np.exp((fermi_depth - E_a) / (kB * T_test)))
    e_balance = (sigma * np.sqrt(v_squared) * electrons
                 * (1 - filled) / filled)
    assert abs(e_balance / emission(T_test) - 1) < 1e-6

# Peak temperature: from the condition on tau and from a temperature scan
T_star = brentq(lambda T: emission(T) * tau_star - 1, 150, 400)
T_scan = argmax(lambda T: boxcar(1 / emission(T)), 200, 300)
assert abs(T_scan - T_star) < 1e-3

# Electrostatics of the gate stack at constant gate voltage
eot = t_sio2 + t_hfo2 * k_sio2 / k_hfo2
C_ox = k_sio2 * eps0 / eot
d_ox = eps_si / C_ox
W_0 = -d_ox + np.sqrt(d_ox**2 + 2 * eps_si * V_hold / (q * N_d))


def edge_region(T):
    fermi_depth = kB * T * np.log(band_density(T) / N_d)
    return np.sqrt(2 * eps_si * (E_a - fermi_depth) / (q**2 * N_d))


def depletion_width(t, T, traps, states, T_depth):
    x_e = W_0 - edge_region(T_depth)
    emptied = traps * (1 - np.exp(-emission(T) * t))
    from_interface = states * kB * T * np.log(t / t1)
    a = q * (N_d - traps) / (2 * eps_si)
    b = q * (N_d - traps) / C_ox
    c = (q * emptied * x_e**2 / (2 * eps_si)
         + q * (emptied * x_e + from_interface) / C_ox - V_hold)
    return (-b + np.sqrt(b * b - 4 * a * c)) / (2 * a)


def capacitance(t, T, traps, states, T_depth):
    width = depletion_width(t, T, traps, states, T_depth)
    return 1 / (1 / C_ox + width / eps_si)


def cap_signal(T, traps=N_t, states=0.0, T_depth=None):
    T_depth = T if T_depth is None else T_depth
    return (capacitance(t2, T, traps, states, T_depth)
            - capacitance(t1, T, traps, states, T_depth))


# Gate voltage recovered by direct integration of the charge profile
lam = edge_region(T_star)
x_e = W_0 - lam
assert 0 < x_e < W_0
W_2 = depletion_width(t2, T_star, N_t, D_it, T_star)
cells = 400000
x = (np.arange(cells) + 0.5) * W_2 / cells
occupied = np.where(x < x_e, np.exp(-t2 * emission(T_star)), 1.0)
charge = q * (N_d - N_t * occupied)
sheet = (np.sum(charge) * W_2 / cells
         + q * D_it * kB * T_star * np.log(t2 / t1))
voltage = np.sum(charge * x) * W_2 / cells / eps_si + sheet / C_ox
assert abs(voltage / V_hold - 1) < 1e-5

# First-order capacitance formulas against the nonlinear calculation
C_0 = 1 / (1 / C_ox + W_0 / eps_si)
trap_part = N_t / N_d * (x_e**2 / 2 + d_ox * x_e) / (W_0 + d_ox)**2 * height
state_part = (D_it * kB * T_star * np.log(r) * d_ox
              / (N_d * (W_0 + d_ox)**2))
assert abs(cap_signal(T_star) / C_0 / trap_part - 1) < 0.02
assert abs(cap_signal(T_star, 0.0, D_it) / C_0 / state_part - 1) < 0.02

# Flat interface-state density: integral over ln(e), energy in units of kT
flat_sum = quad(lambda u: np.exp(-np.exp(u)) - np.exp(-r * np.exp(u)),
                -35, 5, points=[-5, 0], limit=200)[0]
assert abs(flat_sum - np.log(r)) < 1e-7

# Peak shifts from the nonlinear model with a sharp edge and no recapture,
# adding one effect at a time
low, high = T_star - 12, T_star + 12
T_density = argmax(lambda T: 1e6 * cap_signal(T, T_depth=T_star), low, high)
T_depth_var = argmax(lambda T: 1e6 * cap_signal(T), low, high)
T_all = argmax(lambda T: 1e6 * cap_signal(T, states=D_it), low, high)
tau_density, tau_depth, tau_all = (1 / emission(T) for T in
                                   (T_density, T_depth_var, T_all))


def log_amplitude(T):
    depth = W_0 - edge_region(T)
    return np.log(depth**2 / 2 + d_ox * depth)


slope_g = ((log_amplitude(T_star + 0.1) - log_amplitude(T_star - 0.1))
           / np.log(emission(T_star + 0.1) / emission(T_star - 0.1)))
predicted_shift = slope_g / curvature
model_shift = np.log(tau_density / tau_depth)
assert abs(predicted_shift / model_shift - 1) < 0.10

# Finite sampling gates, centred on t1 and t2
gate = 0.5e-3


def averaged(t, tau):
    return tau / gate * (np.exp(-(t - gate / 2) / tau)
                         - np.exp(-(t + gate / 2) / tau))


tau_gate = argmax(lambda z: averaged(t1, z) - averaged(t2, z), 1e-3, 15e-3)

# Tunnelling-assisted emission, with the silicon surface field during the
# hold (the largest field there in that phase) applied to all traps
field_si = q * N_d * W_0 / eps_si
kT = kB * T_star
gain = (hbar * q * field_si)**2 / (24 * m_trans * kT**3)
action_scale = 2 * np.sqrt(2 * m_trans * kT) * kT / (q * field_si * hbar)


def net_exponent(y):
    return y - action_scale * quad(lambda s: np.sqrt(max(y - s, 0.0)),
                                   0, y)[0]


y_best = argmax(net_exponent, 1e-4, 3.0)
assert abs(net_exponent(y_best) / gain - 1) < 1e-4
T_tunnel = brentq(lambda T: emission(T) * np.exp(gain) * tau_star - 1,
                  150, 400)
T_free = brentq(lambda T: emission(T, m0, m0) * tau_star - 1, 150, 400)

# Minority generation, degeneracy, edge blurring and dielectric fields
gap, m_hole, life = 1.13 * q, 0.8 * m0, 1e-5
n_i = (np.sqrt(band_density(T_star) * band_density(T_star, m_hole))
       * np.exp(-gap / (2 * kT)))
generated = n_i * t2 / life
debye = np.sqrt(eps_si * kT / (q**2 * N_d))
fermi_kT = np.log(band_density(T_star) / N_d)
field_hold = q * N_d * W_0 / (k_sio2 * eps0)
field_fill = V_fill / eot


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("first sampling time t1", t1 * 1e3, "ms")
show("second sampling time t2", t2 * 1e3, "ms")
show("ln(t2/t1)", np.log(r), "", ".5f")
show("x at peak, t1/tau", x_star, "", ".5f")
show("tau at peak, formula", tau_star * 1e3, "ms", ".4f")
show("tau at peak, rate equation", tau_ode * 1e3, "ms", ".4f")
show("geometric mean of times", np.sqrt(t1 * t2) * 1e3, "ms", ".4f")
show("signal/amplitude at peak", height, "", ".4f")
show("signal/amplitude at geometric mean", boxcar(np.sqrt(t1 * t2)),
     "", ".4f")
show("curvature r x^2", curvature, "", ".4f")
show("trap activation energy", E_a / q, "eV")
show("capture cross-section", sigma * 1e4, "cm2")
show("donor density", N_d * 1e-6, "cm^-3")
show("trap density", N_t * 1e-6, "cm^-3")
show("interface-state density", D_it * q * 1e-4, "cm^-2 eV^-1")
show("HfO2 thickness", t_hfo2 * 1e9, "nm")
show("SiO2 thickness", t_sio2 * 1e9, "nm")
show("relative permittivity HfO2", k_hfo2)
show("relative permittivity SiO2", k_sio2)
show("relative permittivity Si", eps_si / eps0)
show("hold voltage from flat band", V_hold, "V")
show("filling voltage from flat band", V_fill, "V")
show("longitudinal, transverse mass ratio", m_long / m_trans)
show("density-of-states mass", m_dos / m0, "m0")
show("speed mass", m_speed / m0, "m0")
show("emission rate at peak", 1 / tau_star, "1/s", ".2f")
show("ideal peak temperature", T_star, "K", ".2f")
show("band density Nc at peak", band_density(T_star) * 1e-6, "cm^-3")
show("rms speed at peak", rms_speed(T_star) * 100, "cm/s")
show("equivalent oxide thickness", eot * 1e9, "nm")
show("Si-equivalent oxide thickness d", d_ox * 1e9, "nm")
show("depletion width W", W_0 * 1e9, "nm")
show("filled edge region lambda", lam * 1e9, "nm")
show("emitting depth xe", x_e * 1e9, "nm")
show("hold capacitance", C_0 * 1e5, "nF/cm2")
show("trap signal dC/C, first order", trap_part * 100, "%")
show("trap signal dC, nonlinear", cap_signal(T_star) * 1e8, "pF/cm2")
show("interface background dC/C", state_part * 100, "%")
show("background/trap signal", state_part / trap_part * 100, "%")
show("tau at peak, finite trap density", tau_density * 1e3, "ms", ".4f")
show("tau at peak, plus varying depth", tau_depth * 1e3, "ms", ".4f")
show("tau at peak, plus interface states", tau_all * 1e3, "ms", ".4f")
show("peak temperature, all three", T_all, "K", ".2f")
show("amplitude slope g", slope_g)
show("predicted shift of ln e", predicted_shift)
show("nonlinear-model shift of ln e", model_shift)
show("sampling gate width", gate * 1e3, "ms")
show("tau at peak, finite gates", tau_gate * 1e3, "ms", ".4f")
show("largest field in Si in hold", field_si * 1e-8, "MV/cm")
show("tunnelling exponent", gain)
show("tunnelling peak shift, surface field", T_tunnel - T_star, "K", ".2f")
show("peak shift if free mass used", T_free - T_star, "K", ".2f")
show("assumed generation lifetime", life * 1e6, "us")
show("generated/trap density in 10 ms", generated / N_t)
show("bulk Fermi level below band, in kT", fermi_kT)
show("Debye length (edge blur)", debye * 1e9, "nm")
show("SiO2 field in hold", field_hold * 1e-8, "MV/cm")
show("SiO2 field in filling, at most", field_fill * 1e-8, "MV/cm")
show("HfO2 field in filling, at most",
     field_fill * k_sio2 / k_hfo2 * 1e-8, "MV/cm")
print("tests ok")
```

Printed output:

```
first sampling time t1: 1 ms
second sampling time t2: 10 ms
ln(t2/t1): 2.30259
x at peak, t1/tau: 0.25584
tau at peak, formula: 3.9087 ms
tau at peak, rate equation: 3.9087 ms
geometric mean of times: 3.1623 ms
signal/amplitude at peak: 0.6968
signal/amplitude at geometric mean: 0.6866
curvature r x^2: 0.6546
trap activation energy: 0.45 eV
capture cross-section: 1e-15 cm2
donor density: 1e+16 cm^-3
trap density: 1e+14 cm^-3
interface-state density: 1e+11 cm^-2 eV^-1
HfO2 thickness: 6 nm
SiO2 thickness: 0.5 nm
relative permittivity HfO2: 20
relative permittivity SiO2: 3.9
relative permittivity Si: 11.7
hold voltage from flat band: 2 V
filling voltage from flat band: 0.5 V
longitudinal, transverse mass ratio: 4.842
density-of-states mass: 1.061 m0
speed mass: 0.2583 m0
emission rate at peak: 255.84 1/s
ideal peak temperature: 245.99 K
band density Nc at peak: 2.037e+19 cm^-3
rms speed at peak: 2.081e+07 cm/s
equivalent oxide thickness: 1.67 nm
Si-equivalent oxide thickness d: 5.01 nm
depletion width W: 503.6 nm
filled edge region lambda: 193.1 nm
emitting depth xe: 310.4 nm
hold capacitance: 20.37 nF/cm2
trap signal dC/C, first order: 0.134 %
trap signal dC, nonlinear: 27.25 pF/cm2
interface background dC/C: 0.009454 %
background/trap signal: 7.056 %
tau at peak, finite trap density: 3.9018 ms
tau at peak, plus varying depth: 3.7976 ms
tau at peak, plus interface states: 3.7795 ms
peak temperature, all three: 246.35 K
amplitude slope g: 0.01767
predicted shift of ln e: 0.02699
nonlinear-model shift of ln e: 0.02707
sampling gate width: 0.5 ms
tau at peak, finite gates: 3.9005 ms
largest field in Si in hold: 0.07788 MV/cm
tunnelling exponent: 0.1064
tunnelling peak shift, surface field: -1.12 K
peak shift if free mass used: 8.38 K
assumed generation lifetime: 10 us
generated/trap density in 10 ms: 0.0004381
bulk Fermi level below band, in kT: 7.619
Debye length (edge blur): 37.02 nm
SiO2 field in hold: 0.2336 MV/cm
SiO2 field in filling, at most: 2.994 MV/cm
HfO2 field in filling, at most: 0.5838 MV/cm
tests ok
```
